# Bias Dependence of Spin Torques in a Tight-Binding Tunnel Junction: test program

```python
"""Bias dependence of spin torques in a tight-binding tunnel junction.

Result under test: the barrier spin current is
    Q = a m_L + b m_R + c (m_L x m_R),
the torque on the right magnet is its part transverse to m_R, and
  * a = (Q_P - Q_AP)/2 to leading order in the barrier transmission,
  * c(U) = c(-U) exactly for a mirror-symmetric junction.
Symbols: U = mu_L - mu_R (eV), t = hopping, N = barrier sites,
theta = angle between magnetizations, Q_P and Q_AP = spin currents along
m_R in the parallel and antiparallel states. A spin carries hbar/2, so
spin currents and torques are energies (eV) per transverse channel.
Axes: m_R = z, m_L = (sin theta, 0, cos theta); thus
Q_x = a sin(theta) and Q_y = -c sin(theta).
"""
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

t = 1.0                      # eV
BANDS = (0.4, 1.6)           # majority, minority band centres, eV
BARRIER = 5.0                # barrier site energy, eV
KT = 0.025                   # eV
I2 = np.eye(2)
MICRO = 1e6


def barrier_sites(N, U):
    j = np.arange(1, N + 1)
    return BARRIER + U * (0.5 - j / (N + 1))


def energy_grid(U, kT, right, n):
    """Gauss points between band edges and Fermi levels; the cosine map
    removes square-root singularities at segment ends."""
    edges = [e + s * 2 * t + U / 2 for e in BANDS for s in (-1, 1)]
    edges += [e + s * 2 * t - U / 2 for e in right for s in (-1, 1)]
    low, high = min(edges), abs(U) / 2 + 30 * kT
    points = edges + [high]
    for mu in (U / 2, -U / 2):
        points += [mu - 8 * kT, mu, mu + 8 * kT]
    points = np.unique(np.round([p for p in points if low <= p <= high], 12))
    x, w = np.polynomial.legendre.leggauss(n)
    phi = np.pi * (x + 1) / 2
    E, W = [], []
    for p, q in zip(points[:-1], points[1:]):
        half = (q - p) / 2
        E.append((p + q) / 2 - half * np.cos(phi))
        W.append(half * np.sin(phi) * w * np.pi / 2)
    return np.concatenate(E), np.concatenate(W)


def fermi(E, mu, kT):
    return expit(-(E - mu) / kT)


def end_green(E, centre):
    """Retarded end-site Green function of a semi-infinite chain."""
    z = E - centre
    s = np.sqrt(np.abs(z * z - 4 * t * t))
    return np.where(np.abs(z) < 2 * t, z - 1j * s,
                    z - np.sign(z) * s) / (2 * t * t)


def spin_matrix(up, down, theta):
    s, d = (up + down) / 2, (up - down) / 2
    m = np.empty((len(up), 2, 2), complex)
    m[:, 0, 0] = s + d * np.cos(theta)
    m[:, 1, 1] = s - d * np.cos(theta)
    m[:, 0, 1] = m[:, 1, 0] = d * np.sin(theta)
    return m


def inv2(m):
    det = m[:, 0, 0] * m[:, 1, 1] - m[:, 0, 1] * m[:, 1, 0]
    r = np.empty_like(m)
    r[:, 0, 0], r[:, 1, 1] = m[:, 1, 1] / det, m[:, 0, 0] / det
    r[:, 0, 1], r[:, 1, 0] = -m[:, 0, 1] / det, -m[:, 1, 0] / det
    return r


def dagger(m):
    return m.conj().transpose(0, 2, 1)


def pauli_trace(m):
    return np.array([m[:, 0, 1] + m[:, 1, 0],
                     1j * (m[:, 0, 1] - m[:, 1, 0]),
                     m[:, 0, 0] - m[:, 1, 1]])


def exact_currents(N, U, theta, kT=KT, right=BANDS, depth=0, n=60):
    """Exact spin currents entering successive right-magnet sites, and
    the exchange torque exerted on the magnet at each of those sites."""
    E, w = energy_grid(U, kT, right, n)
    g_left = spin_matrix(*[end_green(E, e + U / 2) for e in BANDS], theta)
    g_right = spin_matrix(*[end_green(E, e - U / 2) for e in right], 0.0)
    f_left = fermi(E, U / 2, kT)[:, None, None]
    f_right = fermi(E, -U / 2, kT)[:, None, None]
    less_left = -f_left * (g_left - dagger(g_left))
    less_right = -f_right * (g_right - dagger(g_right))
    E_mat = E[:, None, None] * I2
    for e in barrier_sites(N, U):
        g_left = inv2(E_mat - e * I2 - t * t * g_left)
        less_left = t * t * g_left @ less_left @ dagger(g_left)
    h_site = np.diag(right) - U / 2 * I2
    splitting = right[1] - right[0]
    currents, torques = [], []
    for site in range(depth + 1):
        base = E_mat - h_site - t * t * g_left
        G = inv2(base - t * t * g_right)
        G_less = t * t * G @ (less_left + less_right) @ dagger(G)
        bond_less = -t * (G @ less_left + G_less @ dagger(g_left))
        currents.append(-t * (pauli_trace(bond_less).real @ w) / (2 * np.pi))
        if depth:
            sx, sy, _ = (-1j * pauli_trace(G_less)).real @ w / (2 * np.pi)
            torques.append([-splitting / 2 * sy, splitting / 2 * sx])
            g_left = inv2(base)
            less_left = t * t * g_left @ less_left @ dagger(g_left)
    return np.array(currents), np.array(torques)


def exact(N, U, theta, **kw):
    return exact_currents(N, U, theta, **kw)[0][0]


def collinear(N, U, **kw):
    return exact(N, U, 0.0, **kw)[2], exact(N, U, np.pi, **kw)[2]


def dressed_ends(E, N, U, right=BANDS):
    """Coupling tau and dressed end functions after barrier elimination."""
    H = np.diag(barrier_sites(N, U)) - t * (np.eye(N, k=1) + np.eye(N, k=-1))
    g = np.linalg.inv(E[:, None, None] * np.eye(N) - H)
    tau = t * t * g[:, 0, -1]
    FL = [1 / (1 / end_green(E, e + U / 2) - t * t * g[:, 0, 0])
          for e in BANDS]
    FR = [1 / (1 / end_green(E, e - U / 2) - t * t * g[:, -1, -1])
          for e in right]
    return (tau, (FL[0] + FL[1]) / 2, (FL[0] - FL[1]) / 2,
            (FR[0] + FR[1]) / 2, (FR[0] - FR[1]) / 2)


def leading_order(N, U, kT=KT, right=BANDS):
    E, w = energy_grid(U, kT, right, 60)
    tau, L0, L1, R0, R1 = dressed_ends(E, N, U, right)
    fl, fr = fermi(E, U / 2, kT), fermi(E, -U / 2, kT)
    a = w @ (tau**2 * (fl - fr) * 4 * R0.imag * L1.imag) / (2 * np.pi)
    c = w @ (tau**2 * -2 * (fl * R1.real * L1.imag
                            + fr * L1.real * R1.imag)) / np.pi
    return a, c


def wave_matching(N, U, left, right):
    """Spin current, and transmission averaged over spin and bias window,
    from the transmission probabilities of scattering waves."""
    E, w = energy_grid(U, KT, BANDS, 60)
    flows = []
    for el, er in zip(left, right):
        el, er = el + U / 2, er - U / 2
        ok = (np.abs(E - el) < 2 * t) & (np.abs(E - er) < 2 * t)
        e = E[ok]
        kl, kr = np.arccos((el - e) / (2 * t)), np.arccos((er - e) / (2 * t))
        after, here = np.exp(1j * kr), np.ones(len(e), complex)
        for site in [er, *barrier_sites(N, U)[::-1], el]:
            after, here = here, (site - e) / t * here - after
        incoming = (after * np.exp(1j * kl) - here) / (2j * np.sin(kl))
        T = np.sin(kr) / (np.sin(kl) * np.abs(incoming)**2)
        window = fermi(e, U / 2, KT) - fermi(e, -U / 2, KT)
        flows.append(w[ok] @ (T * window))
    return (flows[0] - flows[1]) / (4 * np.pi), sum(flows) / (2 * U)


def grand_potential(N, left, right, length=300):
    """Finite chain at zero bias, one spin species."""
    d = np.r_[np.full(length, left), barrier_sites(N, 0.0),
              np.full(length, right)]
    ev = eigh_tridiagonal(d, np.full(len(d) - 1, -t), eigvals_only=True)
    return -KT * np.sum(np.logaddexp(0.0, -ev / KT))


N = 3
right_angle = np.pi / 2
up, dn = BANDS
print("Hopping t = %.1f eV, barrier site energy = %.1f eV" % (t, BARRIER))
print("Band centres: majority %.1f eV, minority %.1f eV" % BANDS)
print("Barrier sites N = %d, kT = %.3f eV, angle = 90 deg" % (N, KT))

# Collinear currents against wave matching
QP, QAP = collinear(N, 0.2)
assert np.isclose(QP, wave_matching(N, 0.2, BANDS, BANDS)[0], rtol=1e-6)
assert np.isclose(QAP, wave_matching(N, 0.2, (dn, up), BANDS)[0], rtol=1e-6)

# Equilibrium field-like torque against energies of finite chains
x, w = np.polynomial.legendre.leggauss(8)
work = sum(wi * np.pi / 2 * exact(N, 0.0, np.pi * (xi + 1) / 2)[1]
           for xi, wi in zip(x, w))
omega_P = grand_potential(N, up, up) + grand_potential(N, dn, dn)
omega_AP = grand_potential(N, up, dn) + grand_potential(N, dn, up)
assert np.isclose(work, omega_AP - omega_P, rtol=1e-4)
print("Omega(AP)-Omega(P), diagonalization: %.5f micro-eV"
      % (MICRO * (omega_AP - omega_P)))
print("Same from integrated torque:         %.5f micro-eV" % (MICRO * work))

# Bias table; the half-difference rule has corrections of transmission order
print("Spin currents and torques in micro-eV per channel:")
print("U(eV)     Q_P     Q_AP  halfdiff  damping fieldlike")
rows = []
for U in np.linspace(-0.4, 0.4, 9):
    QP, QAP = collinear(N, U)
    Qx, Qy, _ = exact(N, U, right_angle)
    rows.append([U, QP, QAP, (QP - QAP) / 2, Qx, -Qy])
    print("%5.1f %8.4f %8.4f %8.4f %8.4f %8.4f"
          % (U, *(round(MICRO * v, 4) + 0.0 for v in rows[-1][1:])))
rows = np.array(rows)
scale = np.max(np.abs(rows[:, 4]))
assert np.max(np.abs(rows[:, 3] - rows[:, 4])) < 0.01 * scale

# Leading-order formulas, also for unequal magnets and other angles.
# Errors are compared with the collinear currents, since their difference
# may pass through zero at some bias.
unequal = (-0.4, 1.2)
for magnet in (BANDS, unequal):
    for U in (0.2, -0.3):
        a, c = leading_order(N, U, right=magnet)
        QP, QAP = collinear(N, U, right=magnet)
        size = (abs(QP) + abs(QAP)) / 2
        assert abs((QP - QAP) / 2 - a) < 0.005 * size
        for theta in (0.5, right_angle, 2.6):
            q = exact(N, U, theta, right=magnet) / np.sin(theta)
            assert abs(q[0] - a) < 0.005 * size
            assert abs(-q[1] - c) < 0.005 * max(size, abs(c))
a, c = leading_order(N, 0.2)
print("Leading order at U = 0.2 eV: damping %.4f, field-like %.4f micro-eV"
      % (MICRO * a, MICRO * c))

# The error of the half-difference rule follows the mean transmission
print("Relative error of half-difference rule at U = 0.2 eV:")
errors, strengths = [], []
for sites in range(1, 6):
    QP, QAP = collinear(sites, 0.2)
    errors.append((QP - QAP) / 2 / exact(sites, 0.2, right_angle)[0] - 1)
    strengths.append(wave_matching(sites, 0.2, BANDS, BANDS)[1])
    print("  N = %d: %.3e   (mean transmission %.3e)"
          % (sites, errors[-1], strengths[-1]))
for i in (2, 3):
    ratio = (errors[i + 1] / errors[i]) / (strengths[i + 1] / strengths[i])
    assert 0.7 < ratio < 1.4

# Exact parity even for a one-site, much more transparent barrier
plus, minus = exact(1, 0.3, 1.1), exact(1, -0.3, 1.1)
assert np.isclose(plus[1], minus[1], rtol=1e-8)
assert abs(plus[0] + minus[0]) > 0.01 * abs(plus[0])
(QPp, QAPp), (QPm, QAPm) = collinear(1, 0.3), collinear(1, -0.3)
assert np.isclose(QPp, -QPm, rtol=1e-8)
assert np.isclose(QAPp, QAPm, rtol=1e-8)
print("N = 1, angle 1.1 rad, U = +0.3 and -0.3 eV, micro-eV:")
print("  field-like torque: %.4f and %.4f"
      % (-MICRO * plus[1], -MICRO * minus[1]))
print("  damping-like torque: %.4f and %.4f"
      % (MICRO * plus[0], MICRO * minus[0]))

# Unequal magnets remove the parity
cp = -exact(N, 0.2, right_angle, right=unequal)[1]
cm = -exact(N, -0.2, right_angle, right=unequal)[1]
assert abs(cp - cm) > 1e-3 * abs(cp + cm)
print("Unequal magnets, right band centres %.1f and %.1f eV:" % unequal)
print("  field-like at U = +0.2, -0.2 eV: %.4f, %.4f micro-eV"
      % (MICRO * cp, MICRO * cm))

# Site-resolved torque and dephasing in the right magnet
depth = 240
J, site_torque = exact_currents(N, -0.2, right_angle, depth=depth, n=400)
incoming = np.linalg.norm(J[0, :2])
summed = site_torque[:depth].sum(axis=0)
assert np.linalg.norm(summed - (J[0, :2] - J[depth, :2])) < 1e-4 * incoming
assert np.linalg.norm(J[depth, :2]) < 0.03 * incoming
print("Transverse spin current left in right magnet, U = -0.2 eV:")
for d in (40, 120, 240):
    print("  after %3d sites: %.5f of barrier value"
          % (d, np.linalg.norm(J[d, :2]) / incoming))

# Low-bias slope and curvature from end-site polarization
zero, h = np.array([0.0]), 1e-3


def polarization(U):
    _, L0, L1, _, _ = dressed_ends(zero, N, U)
    return (L1.imag / L0.imag)[0]


tau, L0, _, _, _ = dressed_ends(zero, N, 0.0)
A0 = -2 * L0.imag[0]
P = polarization(0.0)
dP = (polarization(h) - polarization(-h)) / (2 * h)
prefactor = tau[0]**2 * A0**2 / (2 * np.pi)
b = 0.02
ap = exact(N, b, right_angle, kT=0.005)[0]
am = exact(N, -b, right_angle, kT=0.005)[0]
slope, curve = (ap - am) / (2 * b), (ap + am) / (2 * b * b)
# a few percent allowed for finite temperature, bias step and transmission
assert np.isclose(slope, prefactor * P, rtol=0.03)
assert np.isclose(curve, prefactor * dP, rtol=0.03)
print("Fermi level: |tau| = %.5e eV, A_0 = %.5f 1/eV" % (abs(tau[0]), A0))
print("Polarization P = %.5f, dP/dU = %.5f 1/eV" % (P, dP))
print("Low-bias damping-like torque at kT = 0.005 eV:")
print("  slope: exact %.4f, formula %.4f micro-eV/eV"
      % (MICRO * slope, MICRO * prefactor * P))
print("  U^2 term: exact %.4f, formula %.4f micro-eV/eV^2"
      % (MICRO * curve, MICRO * prefactor * dP))
print("all good")
```

It prints:

```
Hopping t = 1.0 eV, barrier site energy = 5.0 eV
Band centres: majority 0.4 eV, minority 1.6 eV
Barrier sites N = 3, kT = 0.025 eV, angle = 90 deg
Omega(AP)-Omega(P), diagonalization: -7.87392 micro-eV
Same from integrated torque:         -7.87392 micro-eV
Spin currents and torques in micro-eV per channel:
U(eV)     Q_P     Q_AP  halfdiff  damping fieldlike
 -0.4  -4.0216  -3.6586  -0.1815  -0.1813   4.2484
 -0.3  -2.6665  -1.9197  -0.3734  -0.3733   4.1072
 -0.2  -1.6516  -0.8247  -0.4134  -0.4134   4.0124
 -0.1  -0.7925  -0.2028  -0.2949  -0.2948   3.9558
  0.0   0.0000   0.0000   0.0000   0.0000   3.9370
  0.1   0.7925  -0.2028   0.4976   0.4976   3.9558
  0.2   1.6516  -0.8247   1.2381   1.2381   4.0124
  0.3   2.6665  -1.9197   2.2931   2.2931   4.1072
  0.4   4.0216  -3.6586   3.8401   3.8401   4.2484
Leading order at U = 0.2 eV: damping 1.2386, field-like 4.0126 micro-eV
Relative error of half-difference rule at U = 0.2 eV:
  N = 1: 8.100e-03   (mean transmission 1.298e-01)
  N = 2: 3.954e-04   (mean transmission 5.994e-03)
  N = 3: 1.674e-05   (mean transmission 2.628e-04)
  N = 4: 7.099e-07   (mean transmission 1.151e-05)
  N = 5: 3.019e-08   (mean transmission 5.047e-07)
N = 1, angle 1.1 rad, U = +0.3 and -0.3 eV, micro-eV:
  field-like torque: 1880.8166 and 1880.8166
  damping-like torque: 956.1904 and -122.4333
Unequal magnets, right band centres -0.4 and 1.2 eV:
  field-like at U = +0.2, -0.2 eV: 4.6845, 3.9037 micro-eV
Transverse spin current left in right magnet, U = -0.2 eV:
  after  40 sites: 0.04985 of barrier value
  after 120 sites: 0.00345 of barrier value
  after 240 sites: 0.00015 of barrier value
Fermi level: |tau| = 8.69565e-03 eV, A_0 = 1.86604 1/eV
Polarization P = 0.09380, dP/dU = 0.23959 1/eV
Low-bias damping-like torque at kT = 0.005 eV:
  slope: exact 3.9300, formula 3.9309 micro-eV/eV
  U^2 term: exact 10.0423, formula 10.0399 micro-eV/eV^2
all good
```
